\section*{Comments on the nuclear part of the screened interaction}

\paragraph{1. What is claimed.}
A doped monolayer of MoS$_2$ is described by electrons with field $\psi$ and nuclei with displacements $u_k$, where $k$ labels nucleus and direction. The claim is
\begin{equation}
\Sigma=i\hbar\,G\Gamma W,\qquad W=W_e+W_{ph},\qquad W_e=\epsilon_e^{-1}v,\qquad
W_{ph}=\tilde g\,D\,\tilde g^{T},\qquad \tilde g=\epsilon_e^{-1}g .
\label{claim}
\end{equation}
Products are integrated over repeated positions and times and summed over repeated $k$. Written out,
\begin{equation}
W_{ph}(1,2)=\sum_{kk'}\int dt\,dt'\,\tilde g_k(1,t)\,D_{kk'}(t,t')\,\tilde g_{k'}(2,t'),\qquad
\tilde g_k(1,t)=\int d\mathbf r_3\,\epsilon_e^{-1}(1;\mathbf r_3t)\,g_k(\mathbf r_3).
\end{equation}
Here $1=(\mathbf r_1,t_1)$, spin is suppressed, and $1^+$ has an infinitesimally later time.

\paragraph{2. Signs and units of the densities.}
Densities count electron charges, so a nucleus of charge number $Z_\kappa$ contributes $-Z_\kappa\delta(\mathbf r-\mathbf R_\kappa)$. To first order in the displacements the total density is $n=n_e+\sum_k a_ku_k$ plus a fixed part. The bare vertex is the change of an electron's potential energy per displacement,
\begin{equation}
g_k(\mathbf r)=\int d\mathbf r'\,v(\mathbf r,\mathbf r')a_k(\mathbf r')=-\partial_\alpha V_\kappa(\mathbf r-\mathbf R_\kappa),\qquad k=(\kappa,\alpha).
\end{equation}
Two vertices enter $W_{ph}$, so writing $\nabla V$ in place of $-\nabla V$ changes nothing.

\paragraph{3. The Hamiltonian.}
With $h=-\hbar^2\nabla^2/2m+V_0$, where $V_0$ is the potential of the nuclei at rest,
\begin{equation}
H=\int\psi^\dagger h\psi+\tfrac12\int\!\!\int v\,\psi^\dagger\psi'^\dagger\psi'\psi
+\sum_k u_k\!\int g_kn_e+\sum_k\Big(\frac{p_k^2}{2M_k}+F_ku_k\Big)+\tfrac12\sum_{kk'}u_kK_{kk'}u_{k'} .
\label{ham}
\end{equation}
The force $F_k$ makes $\langle u_k\rangle=0$ without sources. The matrix $K$ holds the direct Coulomb coupling of the nuclei and the second derivatives of the nuclear potential, averaged over the mean electron density. It is taken as positive definite.

\paragraph{4. Propagators.}
Averages are normalised time-ordered ones in a nondegenerate ground state, with sources that vanish at distant times. The subscript $c$ removes the product of averages. Then
\begin{equation}
G(1,2)=-\frac i\hbar\langle\psi(1)\psi^\dagger(2)\rangle,\qquad
D_{kk'}(t,t')=-\frac i\hbar\langle u_k(t)u_{k'}(t')\rangle_c .
\end{equation}
With $f(\omega)=\int dt\,e^{i\omega t}f(t)$, nuclei without electronic response have $D^0(\omega)=(M\omega^2-K)^{-1}$, with $\omega^2\to\omega^2+i0$.

\section*{Route A: equations of motion with two sources}

\paragraph{A1. Which density the source must touch.}
Add $\int\varphi\,n+\sum_kJ_ku_k$ to $H$. The field $\varphi$ couples to the total charge density. A source $J(\mathbf r)$ on the nuclear density gives $J_k=\int a_kJ$. Differentiation of an average yields
\begin{equation}
\frac{\delta\langle O\rangle}{\delta\varphi(3)}=-\frac i\hbar\langle O\,n(3)\rangle_c,\qquad
\frac{\delta\langle O\rangle}{\delta J_k(t)}=-\frac i\hbar\langle O\,u_k(t)\rangle_c .
\label{rule}
\end{equation}
The electron field obeys $i\hbar\partial_t\psi=(h+\varphi+\int vn)\psi$, because $\int va_k=g_k$. Let $V=\varphi+v\langle n\rangle$. Rule \eqref{rule} turns the equation of motion into
\begin{equation}
\big[i\hbar\partial_{t_1}-h(1)-V(1)\big]G(1,2)-i\hbar\int d3\,v(1^+,3)\frac{\delta G(1,2)}{\delta\varphi(3)}=\delta(1,2).
\label{eom}
\end{equation}
A source on $n_e$ alone would leave the correlation of $u_k$ with $\psi\psi^\dagger$ as a separate term.

\paragraph{A2. Why $G$ depends on $V$ alone.}
The chain rule through $V$ needs a proof, since there are two sources. Set $\mathcal J_k=J_k+\int a_k\varphi$. The nuclei obey
\begin{equation}
M_k\ddot u_k+\sum_{k'}K_{kk'}u_{k'}=-\Big(\mathcal J_k+F_k+\int g_kn_e\Big).
\end{equation}
Insert this into the connected average with $\psi(1)\psi^\dagger(2)$. The c-numbers drop out. No equal-time terms arise, because $u_k$ and $\dot u_k$ commute with $\psi$. Let $\eta$ denote the potential acting on $n_e$ alone, with $\eta$ and $\mathcal J$ as independent variables. Then
\begin{equation}
\frac{\delta G}{\delta\mathcal J_k}=\sum_{k'}D^0_{kk'}\,g_{k'}^T\frac{\delta G}{\delta\eta}.
\end{equation}
This first-order equation says that $G$ depends on the sources through $\Phi=\eta+gD^0\mathcal J$, taken at $\eta=\varphi$. So does $\langle n_e(1)\rangle=-i\hbar G(1,1^+)$. The averaged nuclear equation gives
\begin{equation}
V=\Phi+gD^0F+(v+gD^0g^T)\langle n_e\rangle .
\end{equation}
Thus $V$ is a functional of $\Phi$. Where this map can be inverted, $G$ is a functional of $V$.

\paragraph{A3. The self-energy.}
Define $\Gamma(1,2;3)=-\delta G^{-1}(1,2)/\delta V(3)$. From $\delta G=-G\,\delta G^{-1}G$ follows $\delta G/\delta V=G\Gamma G$. Equation \eqref{eom} has the form $(i\hbar\partial_t-h-V-\Sigma)G=1$ with
\begin{equation}
\Sigma(1,2)=i\hbar\int d3\,d4\,G(1,3)\Gamma(3,2;4)W(4,1^+),\qquad W=\frac{\delta V}{\delta\varphi}\,v .
\label{sigma}
\end{equation}
The derivative is taken at fixed $J$. The remaining members of the set are
\begin{equation}
\Gamma(1,2;3)=\delta(1,2)\delta(1,3)+\frac{\delta\Sigma(1,2)}{\delta V(3)},\qquad
P_e(1,2)=\frac{\delta\langle n_e(1)\rangle}{\delta V(2)}=-i\hbar\int d3\,d4\,G(1,3)\Gamma(3,4;2)G(4,1^+).
\end{equation}

\paragraph{A4. Where the second screened vertex comes from.}
Let $\epsilon_e=1-vP_e$. Differentiating $V=\varphi+v\langle n_e\rangle+g\langle u\rangle$ with respect to $\varphi$ gives
\begin{equation}
\epsilon_e\frac{\delta V}{\delta\varphi}=1+g\frac{\delta\langle u\rangle}{\delta\varphi}
\quad\Rightarrow\quad
W=\epsilon_e^{-1}v+\epsilon_e^{-1}g\,\frac{\delta\langle u\rangle}{\delta\varphi}\,v .
\label{half}
\end{equation}
One screened vertex is visible. The other sits in the mixed response. By \eqref{rule} that response is reciprocal, $\delta\langle u_k\rangle/\delta\varphi(2)=\delta\langle n(2)\rangle/\delta J_k$, since both equal $-(i/\hbar)\langle u_kn(2)\rangle_c$. At fixed $\varphi$, moreover,
\begin{equation}
v\frac{\delta\langle n\rangle}{\delta J}=\frac{\delta V}{\delta J}=vP_e\frac{\delta V}{\delta J}+gD
\quad\Rightarrow\quad \frac{\delta V}{\delta J}=\epsilon_e^{-1}gD .
\label{mixed}
\end{equation}
The transpose of \eqref{mixed}, with $D$ and $v$ symmetric, turns \eqref{half} into \eqref{claim}.

\paragraph{A5. Which $D$ it is.}
The nuclear equation gives $D=D^0+D^0g^T\,\delta\langle n_e\rangle/\delta J$. With \eqref{mixed},
\begin{equation}
D=D^0+D^0\Pi D,\qquad \Pi=g^TP_e\,\epsilon_e^{-1}g .
\label{dyson}
\end{equation}
So $D$ is the full propagator. Its self-energy $\Pi$ carries one bare and one screened vertex around $P_e$, whereas $W_{ph}$ carries two screened ones.

\section*{Route B: path integral and a block inverse}

\paragraph{B1. One fermion field, two boson fields.}
Represent the Coulomb repulsion by a real field $A$. Combine $\xi=(A,u)^T$, $\ell^T=(1,g)$ and $B_0=\mathrm{diag}(v,D^0)$. With sources $j$ for both components, and $F$ absorbed in them, the action is
\begin{equation}
S=\bar\psi(i\hbar\partial_t-h)\psi+\tfrac12\xi^TB_0^{-1}\xi-\xi^T\ell\,n_e-\xi^Tj .
\label{action}
\end{equation}
At $j=0$ the Gaussian integral over $A$ puts $A=vn_e$ and returns $-\tfrac12n_evn_e$, the repulsion in \eqref{ham} with its time ordering. Electrons see the combination $\Xi=\ell^T\xi=A+gu$.

\paragraph{B2. The sources act as one potential.}
The shift $\xi\to\xi+B_0j$ removes $j$ from the boson part and leaves $-n_e\,\ell^TB_0j$. Hence $G$ depends on $j$ through the single potential $\ell^TB_0j$. Where the map to $\langle\Xi\rangle$ can be inverted, it depends on $\langle\Xi\rangle$ alone. Set $\Gamma=-\delta G^{-1}/\delta\langle\Xi\rangle$ and $P_e=\delta\langle n_e\rangle/\delta\langle\Xi\rangle$.

\paragraph{B3. The self-energy from a total derivative.}
The integral of $\delta/\delta\bar\psi(1)$ acting on $\bar\psi(2)e^{iS/\hbar}$ vanishes, so
\begin{equation}
(i\hbar\partial_{t_1}-h)G(1,2)+\frac i\hbar\langle\Xi(1^+)\psi(1)\bar\psi(2)\rangle=\delta(1,2).
\end{equation}
Since $j$ enters as $-\xi^Tj$, the connected part obeys $-(i/\hbar)\langle\Xi\psi\bar\psi\rangle_c=i\hbar\,\ell^T\delta G/\delta j$. Let $B=\delta\langle\xi\rangle/\delta j=-(i/\hbar)\langle\xi\xi^T\rangle_c$. The chain rule through $\langle\Xi\rangle$ then gives \eqref{sigma} with
\begin{equation}
W=\ell^TB\,\ell .
\end{equation}
The lower right block of $B$ is $D$.

\paragraph{B4. The block inverse.}
A total derivative with respect to $\xi$ gives $B_0^{-1}\langle\xi\rangle=\ell\langle n_e\rangle+j$. Differentiate with respect to $j$:
\begin{equation}
B^{-1}=B_0^{-1}-\ell P_e\ell^T=
\begin{pmatrix}v^{-1}-P_e&-P_eg\\-g^TP_e&(D^0)^{-1}-g^TP_eg\end{pmatrix}.
\end{equation}
As a connected average of commuting fields $B$ is symmetric, hence so is $P_e$. The upper left block has the inverse $W_e=(v^{-1}-P_e)^{-1}=\epsilon_e^{-1}v$. Block inversion yields
\begin{equation}
D^{-1}=(D^0)^{-1}-g^T(P_e+P_eW_eP_e)g,\qquad
B=\begin{pmatrix}W_e+W_eP_egDg^TP_eW_e&W_eP_egD\\Dg^TP_eW_e&D\end{pmatrix}.
\end{equation}
Because $P_e+P_eW_eP_e=P_e\epsilon_e^{-1}$, the first relation is \eqref{dyson}. Adding the four blocks between $\ell^T$ and $\ell$ gives
\begin{equation}
W=W_e+(1+W_eP_e)\,g\,D\,g^T(1+P_eW_e).
\end{equation}
From $1+W_eP_e=\epsilon_e^{-1}$ and the symmetry of $P_e$ the claim \eqref{claim} follows. The off-diagonal blocks of $B$ supply the terms with one vertex corrected, and the second term of the upper left block supplies the one with both corrected.

\section*{What each route assumes}

\paragraph{Shared premises.}
Both routes use the Hamiltonian \eqref{ham}, linear in $u_k$ where electrons take part, a positive definite $K$, a nondegenerate ground state, an invertible map from the applied to the total potential, and an invertible $\epsilon_e$.

\paragraph{Route A.}
It uses the equal-time commutators and the reciprocity of time-ordered responses. It never inverts $v$. A term $u_ku_{k'}n_e$ in $H$ would add $u_{k'}n_e$ to the nuclear equation of motion, and the argument in A2 would no longer close.

\paragraph{Route B.}
It uses functional integrals whose total derivatives vanish and whose measure is invariant under shifts. It needs $v^{-1}$, hence an invertible $v$. For a sheet this means in-plane wavevectors $q\neq0$. A quadratic coupling would make the boson kernel depend on $n_e$, and the shift in B2 would no longer remove the sources.

\section*{The result in a doped layer}

\paragraph{L1. Two-dimensional screening.}
Take a thin sheet in vacuum, with $v_q=e^2/(2\varepsilon_0q)$. Bound electrons contribute $-r_0q/v_q$ to $P_e$, which defines the screening length $r_0$. Carriers of density $n_c$ and mass $m^*$ follow Newton's law and continuity to leading order in $v_Fq/\omega$, which gives $n_cq^2/(m^*\omega^2)$. Hence
\begin{equation}
\epsilon_e(q,\omega)=1+r_0q-\frac{\Omega_q^2}{\omega^2},\qquad \Omega_q^2=\frac{e^2n_cq}{2\varepsilon_0m^*} .
\end{equation}

\paragraph{L2. A polar mode and its bare stiffness.}
Let Mo move along $\mathbf q$ against both S atoms, with reduced mass $M$, rigid charge number $Z$ and cell area $A_c$. For the displacement field per area, $|g_q|=qv_qZ/A_c$. The direct Coulomb coupling in $K$ raises the squared frequency from $\omega_T^2$ to $\omega_T^2+s_q$, with $s_q=e^2Z^2q/(2\varepsilon_0A_cM)$. Inserting this in \eqref{dyson} and using $v_qP_e=1-\epsilon_e$,
\begin{equation}
D=\frac{A_c/M}{\omega^2-\omega_T^2-s_q/\epsilon_e},\qquad
W_{ph}=\frac{|g_q|^2D}{\epsilon_e^2},\qquad
W=\frac{v_q}{\epsilon_e-s_q/(\omega^2-\omega_T^2)} .
\label{layer}
\end{equation}
The bare Coulomb part of $K$ is cancelled by $\Pi$, and its screened value remains.

\paragraph{L3. Numbers for the model layer.}
The cell area uses the lattice constant 3.16 \AA\ of bulk 2H-MoS$_2$ at 300 K (compiled value, arXiv:1605.07067), carried over to the layer. Assumed parameters are $m^*/m_e=$ 0.5, $r_0=$ 40 \AA, $\hbar\omega_T=$ 50 meV, $Z=$ 1 and a carrier degeneracy of 4. The atomic masses are 95.95 amu for Mo and 32.06 amu for S. At $n_c=$ 5 × 10¹² cm$^{-2}$ and $q=$ 0.05 nm$^{-1}$, the energy $\hbar v_Fq$ is 3.02 meV, less than a tenth of every excitation energy used below.

\paragraph{L4. One bare vertex gives the wrong sign.}
At $\hbar\omega=$ 40 meV the model has $\epsilon_e=$ −0.954. Then $W_e=$ −190 eV\,nm$^2$ and $W_{ph}=$ −1.26 eV\,nm$^2$. With one vertex left bare, $|g_q|^2D/\epsilon_e$ would be 1.21 eV\,nm$^2$, of opposite sign.

\paragraph{L5. The pole of $W_e$ is not a pole of $W$.}
$W_e$ diverges where $\epsilon_e=0$, here at 53.60 meV. Equation \eqref{layer} stays finite there, with $W=-v_q(\omega^2-\omega_T^2)/s_q$, so $W_{ph}$ cancels the divergence. The poles of $W$ solve
\begin{equation}
(1+r_0q)\,\omega^4-\big[\Omega_q^2+(1+r_0q)\omega_T^2+s_q\big]\omega^2+\Omega_q^2\omega_T^2=0 .
\end{equation}
They lie at 49.71 meV and 53.91 meV, one below $\hbar\omega_T$ and one above the pole of $W_e$.

\paragraph{L6. The Fan--Migdal term and its prefactor.}
With $\Gamma(1,2;3)=\delta(1,2)\delta(1,3)$ the nuclear part of \eqref{sigma} is
\begin{equation}
\Sigma^{FM}(1,2)=i\hbar\,G(1,2)\,W_{ph}(2,1^+).
\end{equation}
To check the factor, take one empty level coupled to one oscillator of mass $M$ and frequency $\omega_0$ by a constant $g$. Then $P_e=0$ and $W_{ph}=g^2D^0$. At an energy $\hbar\delta$ below the level, rotating the frequency integral to the imaginary axis gives
\begin{equation}
\Sigma^{FM}=-\frac{g^2}{M}\int_{-\infty}^{\infty}\frac{d\nu}{2\pi}\,
\frac{\delta}{\delta^2+\nu^2}\,\frac{1}{\nu^2+\omega_0^2}
=-\frac{g^2}{2M\omega_0(\omega_0+\delta)} .
\end{equation}
For $\delta\to0$ this is $-g^2/(2M\omega_0^2)$, the energy gained by completing the square in $\tfrac12M\omega_0^2u^2+gu$.